# Barrier of a Quartic Double Well near the Coercive Field

## A force with two nearby zeros

Take a coordinate \(x\) whose energy has the slope

\[
u'(x)=F-kx^2,\qquad F>0,\quad k>0 .
\]

The slope vanishes at \(x=\pm x_0\), with \(x_0=\sqrt{F/k}\). Since \(u''=-2kx\), the point \(-x_0\) is a minimum and \(+x_0\) a maximum. The barrier is the integral of the slope between them:

\[
\Delta u=\int_{-x_0}^{x_0}(F-kx^2)\,dx
=2Fx_0-\tfrac23kx_0^3=\tfrac43Fx_0=\tfrac43\frac{F^{3/2}}{\sqrt k},
\tag{1}
\]

where \(kx_0^2=F\) was used. One power of \(F\) comes from the height of the slope, and half a power from the distance over which it acts. As \(F\to0\) the minimum and maximum merge and the barrier vanishes. A ferroelectric well about to be destroyed by a field has this local form.

## The quartic well

Let \(P\) be the polarization, uniform over the switching region, and \(E\ge0\) the field. The energy per volume is

\[
u(P)=-\tfrac a2P^2+\tfrac b4P^4-EP,\qquad a,b>0 .
\]

At \(E=0\) the minima are at \(\pm P_0\), with \(P_0=\sqrt{a/b}\), and the maximum is at \(P=0\). The zero-field barrier is

\[
U_0=u(0)-u(P_0)=\frac{a^2}{2b}-\frac{a^2}{4b}=\frac{a^2}{4b}.
\]

A positive field favours positive \(P\). The well to be left is therefore the one at negative \(P\), and \(\Delta U\) is the energy from its bottom to the saddle. At the coercive field \(E_c\) this well disappears, so both derivatives vanish there:

\[
-a+3bP^2=0\;\Rightarrow\;P=-P_c,\quad P_c=\sqrt{\frac a{3b}},
\]

\[
E_c=-a(-P_c)+b(-P_c)^3=P_c(a-bP_c^2)=\tfrac23aP_c .
\]

With \(P_c=P_0/\sqrt3\) and \(U_0=aP_0^2/4\), this also gives

\[
U_0=\frac{3\sqrt3}{8}E_cP_0 .
\tag{2}
\]

Now put \(P=-P_c+x\) and define the fractional field deficit \(\delta=1-E/E_c\). Expanding the slope,

\[
\begin{aligned}
u'&=aP_c-ax+b(-P_c^3+3P_c^2x-3P_cx^2+x^3)-E\\
&=(E_c-E)+(3bP_c^2-a)x-3bP_cx^2+bx^3\\
&=E_c\delta-3bP_cx^2+bx^3 .
\end{aligned}
\]

The linear term is zero by the definition of \(P_c\). For small \(\delta\) the relevant \(x\) is of order \(\sqrt\delta\), so the last term is smaller than the others by a factor of order \(\sqrt\delta\). Dropping it leaves the opening case, with \(F=E_c\delta\) and \(k=3bP_c\):

\[
x_0^2=\frac{E_c\delta}{3bP_c}=\frac{2a\delta}{9b}.
\]

Equation (1) then gives

\[
\Delta U\simeq\frac43\left(\frac{2a}{3}\sqrt{\frac a{3b}}\right)\delta
\sqrt{\frac{2a\delta}{9b}}
=\frac89\sqrt{\frac2{27}}\,\frac{a^2}{b}\,\delta^{3/2}
=\frac{8\sqrt6}{81}\frac{a^2}{b}\,\delta^{3/2},
\]

because \(\sqrt{2/27}=\sqrt6/9\). Dividing by \(U_0=a^2/(4b)\),

\[
\boxed{\frac{\Delta U}{U_0}\simeq\frac{32\sqrt6}{81}\,\delta^{3/2}},
\qquad \frac{32\sqrt6}{81}=0.9677,\quad \delta\to0^+ .
\tag{3}
\]

## The barrier at every field below coercive

The cubic slope can be solved in full, which shows how far (3) may be carried. Let \(p=P/P_0\) and measure energy density in \(aP_0^2\). The slope is \(p^3-p-h\), with \(h=E/(aP_0)\), and the coercive value is \(h_c=2/(3\sqrt3)\). Substitute \(p=(2/\sqrt3)\cos\varphi\):

\[
p^3-p=\frac{2}{3\sqrt3}(4\cos^3\varphi-3\cos\varphi)=h_c\cos3\varphi .
\]

Stationary points therefore satisfy \(\cos3\varphi=E/E_c\). Define \(\theta=\frac13\arccos(E/E_c)\), which runs from \(\pi/6\) at zero field to 0 at \(E_c\). The solutions \(\varphi=\theta,\ \theta\pm2\pi/3\) give

\[
p_3=\frac{2\cos\theta}{\sqrt3},\qquad
p_{1,2}=-\frac{\cos\theta}{\sqrt3}\mp\sin\theta .
\]

Here \(p_1\) is the well to be left, \(p_2\) the saddle and \(p_3\) the stable well. Let \(y\) be the distance from the midpoint of \(p_1\) and \(p_2\). The slope factors as \((y^2-\sin^2\theta)(y-\sqrt3\cos\theta)\). The part odd in \(y\) integrates to zero, leaving

\[
\sqrt3\cos\theta\int_{-\sin\theta}^{\sin\theta}(\sin^2\theta-y^2)\,dy
=\frac{4}{\sqrt3}\sin^3\theta\cos\theta .
\]

In these units \(U_0=1/4\), so

\[
\frac{\Delta U}{U_0}=\frac{16}{\sqrt3}\sin^3\theta\cos\theta .
\tag{4}
\]

**Zero-field limit.** At \(\theta=\pi/6\), (4) gives \((16/\sqrt3)(1/8)(\sqrt3/2)=1\), as it must. For a weak field the well at \(-P_0\) rises by \(EP_0\), while the saddle near \(P=0\) does not move in energy to first order. Hence \(\Delta U\simeq U_0-EP_0\), or, by (2), \(\Delta U/U_0\simeq1-1.54\,E/E_c\).

**Coercive limit.** For small \(\theta\),

\[
\delta=1-\cos3\theta=\tfrac92\theta^2\left(1-\tfrac34\theta^2+\cdots\right),
\]

\[
\delta^{3/2}=\frac{27}{2\sqrt2}\theta^3\left(1-\tfrac98\theta^2+\cdots\right),\qquad
\sin^3\theta\cos\theta=\theta^3(1-\theta^2+\cdots).
\]

Eliminating \(\theta^3\), and then using \(\theta^2\simeq2\delta/9\) in the correction,

\[
\frac{\Delta U}{U_0}=\frac{32\sqrt6}{81}\delta^{3/2}
\left(1+\frac{\theta^2}{8}+\cdots\right)
=\frac{32\sqrt6}{81}\delta^{3/2}\left(1+\frac{\delta}{36}+O(\delta^2)\right).
\]

**Between the limits.** Let \(R\) be the exact barrier divided by the law (3). Its logarithmic derivative is

\[
\frac{d\ln R}{d\theta}=3\cot\theta-\tan\theta-\tfrac92\cot\tfrac{3\theta}2 .
\]

Write \(t=\tan(\theta/2)\) and \(s=t^2\). Then \(\cot\theta=(1-s)/(2t)\) and \(\cot(3\theta/2)=(1-3s)/[t(3-s)]\). Multiplying by the positive quantity \(2t(1-s)(3-s)\) gives

\[
3(1-s)^2(3-s)-4s(3-s)-9(1-3s)(1-s)=s(3+s)(1-3s).
\]

This is positive, since \(s\le\tan^2 15^\circ\approx0.072\). Thus \(R\) rises steadily from 1 at the coercive field to \(81/(32\sqrt6)=1.033\) at zero field. The law is low by at most 3.3% of its own value.

Finding the stationary points numerically and subtracting their energies gives:

| \(\delta\) | direct \(\Delta U/U_0\) | law (3) |
|---|---|---|
| 0.01 | 0.000968 | 0.000968 |
| 0.10 | 0.03069 | 0.03060 |
| 0.50 | 0.3473 | 0.3421 |
| 1.00 | 1.0000 | 0.9677 |

## Other wells

For another smooth well whose minimum and saddle merge with \(u'''\ne0\), the local slope is \(E_c\delta-\frac12|u'''|x^2\). Equation (1) gives

\[
\Delta U\simeq\tfrac43E_c\delta\sqrt{\frac{2E_c\delta}{|u'''|}} .
\tag{5}
\]

The exponent survives, but the coefficient relative to \(U_0\) depends on the whole well. As a test, take the reduced energy \(-p^2/2+0.8\,p^4/4+0.2\,p^6/6\), which keeps the minima at \(\pm1\). Equation (5) gives a coefficient of 0.963 instead of 0.968. If \(u'''\) vanished at the merger, (5) would fail and the exponent would change.

## A column in a hafnia film

Consider a hafnia-based ferroelectric film with rough typical values \(P_0=25\ \mu\mathrm{C/cm^2}\) and \(E_c=1\) MV/cm. This typical measured coercive field is used here for the field at which the well disappears. Within the present model thermal escape lowers the measured value below that field, so the choice underestimates it. The error is large: if 1 MV/cm were the field that switches the column below in 1 ms at 300 K, the same model would put the disappearance of the well near 1.5 MV/cm and switching in 1 µs near 1.1 MV/cm. The fields below illustrate the law and are not predictions for a film with this measured value. The film is 5 nm thick. The region that switches as one unit is assumed to be a column of 2 nm × 2 nm section through the film, with volume \(V=20\ \mathrm{nm^3}\). From (2),

\[
U_0=0.6495\,(10^8\ \mathrm{V/m})(0.25\ \mathrm{C/m^2})
=0.1013\ \mathrm{eV/nm^3},\qquad U_0V=2.03\ \mathrm{eV}.
\]

Thermal escape at an attempt frequency \(\nu\) takes a mean time \(t=\nu^{-1}\exp(\Delta U\,V/k_BT)\). Switching within a mean time \(t\) thus needs a barrier \(k_BT\ln(\nu t)\). Inverting (3),

\[
\delta=\left[\frac{k_BT\ln(\nu t)}{0.9677\,U_0V}\right]^{2/3}.
\tag{6}
\]

Take \(\nu=5\) THz, a chosen value for the vibration frequency in the zero-field well. For 1 µs at 300 K, \(\ln(5\times10^6)=15.4\) and the barrier needed is 0.399 eV. Then

\[
\delta=\left(\frac{0.399}{0.9677\times2.03}\right)^{2/3}=0.346,
\qquad E=0.654\ \mathrm{MV/cm}.
\]

The table compares this law with the exact barrier (4) at the same fixed \(\nu\), and with a fuller rate explained below it. Fields are in MV/cm.

| \(T\), time | law | exact barrier | full rate |
|---|---|---|---|
| 300 K, 10 ns | 0.727 | 0.728 | 0.735 |
| 300 K, 1 µs | 0.654 | 0.657 | 0.661 |
| 85 °C, 10 ns | 0.693 | 0.695 | 0.701 |
| 85 °C, 1 µs | 0.611 | 0.614 | 0.619 |

The full rate is the thermal one-way flux through the saddle, divided by the population of the well, with the well integral done numerically. It includes the softening of the well under field, but takes the uniform polarization as the only coordinate and neglects friction and recrossing. If \(u\) does not already include non-uniform fluctuations, their softening at the saddle matters more than the corrections in the table. Treated as harmonic, the two softest lateral distortions and the first axial one, described in the next section, raise the rate about 15-fold at 0.657 MV/cm and lower the 1 µs, 300 K field by about 0.04 MV/cm. This is only a lower bound, because the stiffer distortions contribute too and their product keeps growing as shorter wavelengths are admitted. At the same field it is about \(10^3\) for 19 modes and \(2\times10^7\) for the 159 modes of a grid of 0.5 nm cells. The second factor adds about 0.44 eV to the barrier needed, more than doubling it. The table is therefore meaningful only if \(a\) and \(b\) are read as already including these fluctuations. At the 1 µs, 300 K point the well frequency has fallen to 3.7 THz. The barrier needed drops by \(k_BT\ln(5/3.7)\approx0.008\) eV, which raises the field by about 0.0045 MV/cm. That accounts for nearly all of the difference between the last two columns in this row, which is 0.0047 MV/cm before rounding.

Very close to \(E_c\) the picture of rare escape ends. By (3), \(\Delta U\,V=k_BT\) at 300 K when \(\delta\approx0.056\). Above about 0.94 MV/cm this column has no barrier exceeding \(k_BT\), although (3) remains correct as a statement about energy.

## Does the column switch uniformly?

Suppose non-uniform polarization costs \(\frac g2|\nabla P|^2\) per volume. A domain wall \(P_0\tanh(x/\xi)\) satisfies \(gP''=-aP+bP^3\) when \(g=a\xi^2/2\). Assume \(\xi=1\) nm.

With free side edges, the softest lateral distortion is \(\cos(\pi x/L)\), with \(L=2\) nm. Its gradient stiffness is \(g\pi^2/L^2=1.23a\). At any saddle \(u''=-a+3bP^2\ge-a\), so this distortion is stable at every field. The condition for that is \(\xi>\sqrt2L/\pi=0.90\) nm.

Free edges also mean that the column is decoupled from its neighbours, as an isolated grain might be. In a continuous film with the same \(g\), a wall costs \(\frac23aP_0^2\xi=0.27\ \mathrm{eV/nm^2}\), or roughly 11 eV over the four sides of a reversed column. This flat-wall estimate is rough for a column only about one wall wide, and a field lowers the cost. At 0.654 MV/cm the critical cylindrical nucleus through such a film, found numerically from the same energy, costs about 3.4 eV. That is still far above the 0.40 eV allowed for switching in 1 µs at 300 K, so the example does not describe a single column switching inside such a film.

Along the thickness \(d=5\) nm, the first distortion is \(\cos(kz)\), with \(k=\pi/d\). Its gradient stiffness is only \(0.197a\), but it also creates bound charge. Model the column as a cylinder of equal section, radius \(R=1.13\) nm, in a medium of relative permittivity \(\epsilon_b=30\) between metal plates. For \(P=q\cos kz\), write the potential as \(qG(r)\sin(kz)/(\epsilon_0\epsilon_bk)\), which vanishes at both plates. Poisson's equation becomes

\[
G''+\frac{G'}r-k^2G=-k^2\ (r<R),\qquad =0\ (r>R).
\]

The solution is \(G=1-AI_0(kr)\) inside and \(BK_0(kr)\) outside, where \(I_n\) and \(K_n\) are modified Bessel functions. Matching \(G\) and \(G'\) at \(R\), with \(I_0K_1+I_1K_0=1/(kR)\), gives \(A=kR\,K_1(kR)\). The mean of \(I_0(kr)\) over the section is \(2I_1(kR)/(kR)\), so the mean opposing field is \(N/(\epsilon_0\epsilon_b)\) times the polarization, with

\[
N=1-2I_1(kR)K_1(kR)=0.222 .
\]

Since \(a=3\sqrt3E_c/(2P_0)=1.04\times10^9\) V m/C, this adds \(0.804a\), for a total of \(1.00a\). The saddle curvature at the 1 µs, 300 K point is \(-0.776a\), so the uniform saddle is stable there against this distortion. At zero field the curvature is \(-a\), and there is practically no margin: a square section in place of the round one gives a total of \(0.99a\), so stability there is not settled. Distortions that vary along both directions and distant non-uniform paths were not examined; a lower pass is not excluded.

## Beside a real film

Many hafnia films are polycrystalline, with grains, defects and a spread of local fields. They can switch by nucleation and wall motion, and walls can be much thinner than assumed here. Uniform switching is therefore the assumption most at risk. As a measure of its weight, halving the barrier at fixed \(E_c\) multiplies \(\delta\) by \(2^{2/3}\), and the 1 µs field at 300 K falls from 0.65 to about 0.45 MV/cm. The halving is an illustration, not a computed nucleation barrier.

An interface layer can lower the field even more. Let a layer of thickness \(d_i=0.5\) nm and permittivity 30 lie in series with the film. Treating the stack as one-dimensional and the displacement as \(P\), the voltage \(U_a\) across it obeys

\[
\frac{U_a}{d}=-\left(a-\frac{d_i}{d\,\epsilon_0\epsilon_b}\right)P+bP^3 .
\]

The well is again quartic, so (3) holds with new \(E_c\) and \(U_0\). Here \(a\) falls by 36%. Since \(E_c\propto a^{3/2}\) and \(U_0\propto a^2\) at fixed \(b\), they drop to 0.51 and 0.41 of their former values. Equation (6) then puts the 1 µs field at 300 K, expressed as \(U_a/d\), near 0.19 MV/cm. Taking the displacement as \(P\) neglects the film's own background response; giving the film a background permittivity of 30 as well, as in the column model above, raises this field to about 0.25 MV/cm. This applies if the starting \(E_c\) belongs to the ferroelectric alone; a value read from the loop of the whole stack already contains the layer.

Temperature also softens the well. If \(a\) falls linearly to zero at an assumed 700 K, with \(b\) fixed, it is 0.855 of its 300 K value at 85 °C. The coercive field becomes 0.79 MV/cm and the 1 µs field 0.41 MV/cm, against 0.61 MV/cm with \(a\) held fixed.

Two other effects are small here. For a parabolic barrier top of angular frequency \(\omega_b\), tunnelling at an energy \(\eta\) below the top carries a factor \(\exp(-2\pi\eta/\hbar\omega_b)\), while the thermal population gains \(\exp(\eta/k_BT)\). Passage over the top dominates when \(T>\hbar\omega_b/(2\pi k_B)\), which is 24 K at the 1 µs, 300 K point. The field there is also about one sixth of a rough breakdown field of 4 MV/cm, though this says nothing about wear over many cycles.
